# Interface-Trap Conductance Peaks for Single-Level and Continuous Trap Distributions

A small alternating voltage on the gate of a thin-channel transistor moves the channel's electron energies up and down relative to the Fermi energy. Traps at the oxide interface try to follow by capturing and emitting electrons. At low frequency they follow almost without delay and dissipate little in each cycle. At high frequency they hardly respond. Between these limits the occupancy lags the voltage, and the energy lost per cycle has a maximum. The frequency of that maximum gives a trap time and its height gives a trap density, but both readings depend on how the traps are distributed in energy, and the first also depends on which time is meant.

Consider a trap with energy $E_t$ and mean occupancy $f$, exchanging electrons with the conduction band and with nothing else. The band electrons stay in equilibrium among themselves, with chemical potential $\mu$. All energies are measured from the band edge, and the trap level moves rigidly with that edge, so $E_t$ is constant. A spin degeneracy of the trap only adds a constant to $E_t$. Let $K$ be the rate at which an empty trap captures an electron and $e$ the rate at which a filled one emits. Then

$$\frac{df}{dt}=K(1-f)-ef .$$

The two rates are related. Let $g(E)$ be the band density of states, $F(E)$ its Fermi occupation, and $c(E)$ the capture coefficient, so that

$$K=\int g\,c\,F\,dE,\qquad e=\int g\,\tilde c\,(1-F)\,dE .$$

In equilibrium each transition balances its reverse, $cF(1-f)=\tilde c(1-F)f$. Since $F/(1-F)=e^{(\mu-E)/kT}$ and $(1-f)/f=e^{(E_t-\mu)/kT}$, this gives $\tilde c=c\,e^{(E_t-E)/kT}$, which does not contain $\mu$. Insert it in $e$ and use $(1-F)e^{(\mu-E)/kT}=F$:

$$e=e^{(E_t-\mu)/kT}\int g\,c\,F\,dE=K\,e^{(E_t-\mu)/kT}.$$

At the operating point $e=K(1-f)/f$, and hence $K+e=K/f$.

Now let the surface potential change by $\delta\psi\,e^{i\omega t}$, with $q|\delta\psi|\ll kT$ and $q>0$ the elementary charge. A positive $\delta\psi$ lowers the electron energies while the Fermi energy of the contacts stays fixed, so $\delta\mu=q\,\delta\psi$. The rate equation to first order is

$$i\omega\,\delta f=(1-f)\,\delta K-f\,\delta e-(K+e)\,\delta f .$$

Differentiating $e$ gives

$$f\,\delta e=(1-f)\,\delta K-K(1-f)\frac{q\,\delta\psi}{kT}.$$

The terms in $\delta K$ cancel. What remains is $(i\omega+K/f)\,\delta f=K(1-f)\,q\delta\psi/kT$. With the capture time $\tau=1/K$, multiplication by $f\tau$ gives

$$\delta f=\frac{f(1-f)}{1+i\omega f\tau}\,\frac{q\,\delta\psi}{kT}.$$

Because $\delta K$ has dropped out, the band need not obey Boltzmann statistics. This was tested in a case where it does not: the chemical potential lay $1.5\,kT$ above the band edge, the trap $0.5\,kT$ below it, and with a constant density of states $c(E)$ was proportional to $1+E/2kT$. There $d\ln K/d(\mu/kT)=0.560$, far from the value of 1 that Boltzmann statistics give for any $c(E)$. The response computed from the explicit band integrals still agreed with the formula to better than one part in $10^5$ at $\omega\tau=0.5$ and 2.

For $N_t$ identical traps per area, the captured electrons are balanced by a positive charge $qN_t\,\delta f$ on the gate side. Its time derivative, divided by $\delta\psi$, is the trap admittance per area:

$$Y=\frac{i\omega C_t}{1+i\omega\tau_s},\qquad C_t=\frac{q^2N_t f(1-f)}{kT},\qquad \tau_s=f\tau .$$

Its real part is the parallel conductance $G_p$. Multiplying numerator and denominator by $1-i\omega\tau_s$ gives

$$\frac{G_p}{\omega}=C_t\frac{y}{1+y^2},\qquad y=\omega\tau_s .$$

The derivative of $y/(1+y^2)$ is $(1-y^2)/(1+y^2)^2$, positive below $y=1$ and negative above. The single-level peak is therefore at $\omega\tau_s=1$, with height $C_t/2$. The quantity that peaks is $G_p/\omega$, which is proportional to the loss per cycle at fixed $\delta\psi$. The conductance $G_p$ itself rises steadily towards $C_t/\tau_s$.

The time $\tau_s$ is the relaxation time of the occupancy, and it is shorter than the capture time because emission also restores equilibrium. Expressed in the capture time, the peak is at $\omega\tau=1/f$. For a level at the Fermi energy, $f=1/2$ and the peak is at $\omega\tau=2$.

Suppose next that the traps have a density $D$ per area and energy, constant over many $kT$ around the Fermi energy, and the same capture time $\tau$ at every level. Independent traps add their admittances:

$$Y=i\omega q^2D\int\frac{f(1-f)}{kT}\,\frac{dE_t}{1+i\omega\tau f}.$$

The Fermi function obeys $df/dE_t=-f(1-f)/kT$. Using $f$ as the variable removes the factor $f(1-f)/kT$, and the minus sign reverses the limits:

$$Y=i\omega q^2D\int_0^1\frac{df}{1+i\omega\tau f}=\frac{q^2D}{\tau}\ln(1+i\omega\tau).$$

With $x=\omega\tau$, the logarithm is $\tfrac12\ln(1+x^2)+i\arctan x$. The parallel conductance and capacitance are therefore

$$\frac{G_p}{\omega}=q^2D\,\frac{\ln(1+x^2)}{2x},\qquad C_p=q^2D\,\frac{\arctan x}{x}.$$

At low frequency $G_p/\omega\to q^2D\,x/2$ and $C_p\to q^2D$, so all the traps follow. At high frequency $G_p/\omega\to q^2D\,\ln x/x$, which falls more slowly than the $1/y$ of a single level, because nearly empty traps above the Fermi energy have short relaxation times.

To find the peak, write $h(x)=\ln(1+x^2)/(2x)$ and differentiate:

$$h'(x)=\frac{1}{1+x^2}-\frac{\ln(1+x^2)}{2x^2}=-\frac{1}{2x^2}\left[\ln(1+x^2)-\frac{2x^2}{1+x^2}\right].$$

With $u=1+x^2$ the bracket becomes $\ln u-2+2/u$. It is zero at $u=1$, which is zero frequency. Its derivative is $(u-2)/u^2$, so it first falls below zero and, after $u=2$, rises without bound. It thus crosses zero once more, and $h'$ changes there from positive to negative. That root is the one maximum.

The root has a closed form. Put $w=-2/u$, so that $\ln(-2/w)-w=2$. Exponentiating gives $(-2/w)e^{-w}=e^2$, or

$$w e^{w}=-2e^{-2}.$$

The solution $w=-2$ belongs to $u=1$. The maximum has $u>2$, hence $-1<w<0$, which is the principal branch $W_0$ of the Lambert function. Therefore

$$x_{\max}=\sqrt{-\frac{2}{W_0(-2e^{-2})}-1}=\sqrt{\frac{2}{0.40638}-1}=1.980 .$$

The peak condition also simplifies the height. Replacing the logarithm in $h$ by $2x^2/(1+x^2)$ gives

$$h(x_{\max})=\frac{x_{\max}}{1+x_{\max}^2}=0.4024,\qquad D=\frac{2.485}{q^2}\left(\frac{G_p}{\omega}\right)_{\max}.$$

A separate solution of the periodic rate equation, summed over trap energies at a potential amplitude of $10^{-3}kT/q$, also peaked at 1.980.

The closeness to 2 has a simple reading. The loss per unit trap energy is proportional to $x f^2(1-f)/(1+x^2f^2)$. Setting the derivative of its logarithm with respect to $f$ to zero gives

$$\frac{2}{f(1+x^2f^2)}=\frac{1}{1-f}.$$

The left side falls with $f$ and the right side rises, so there is one solution. At $x=2$ it is $f=1/2$, since both sides then equal 2. The most lossy traps thus sit at the Fermi energy, and their own peak is at $\omega\tau=2$. This makes a value near 2 plausible, but the value 1.980 comes from the whole integral.

So the two numbers in the peak conditions multiply different times: 1 goes with $f\tau$, 1.98 with $\tau$. The curves also differ in width. For one level, half height means $y/(1+y^2)=1/4$, or $y=2\pm\sqrt3$, a frequency ratio of 13.9. For the continuum the ratio, found numerically, is 28.7. A broad peak alone does not prove a uniform continuum, since a spread of capture times also broadens it.

An instrument connected to the gate does not measure $Y$ directly. The oxide capacitance $C_{ox}$ is in series with the surface admittance $Y_s=G_p+i\omega C_s$, where $C_s$ contains the trap capacitance and the quantum capacitance $C_q=q^2\,dn/d\mu$ of the channel, whose electron density is $n$. If the measured admittance is $Y_m=G_m+i\omega C_m$, removing the series capacitor gives

$$Y_s=\left(\frac1{Y_m}-\frac1{i\omega C_{ox}}\right)^{-1}=\frac{i\omega C_{ox}(G_m+i\omega C_m)}{-G_m+i\omega(C_{ox}-C_m)}.$$

Multiply above and below by the conjugate of the denominator. The real part of the numerator is $\omega^2C_{ox}C_mG_m+\omega^2C_{ox}(C_{ox}-C_m)G_m=\omega^2C_{ox}^2G_m$, so

$$\frac{G_p}{\omega}=\frac{\omega C_{ox}^2G_m}{G_m^2+\omega^2(C_{ox}-C_m)^2}.$$

The correction moves the peak. For a single level, let $A=C_{ox}+C_q$ and $r=1+C_t/A$. The measured complex capacitance is

$$\frac{Y_m}{i\omega}=C_{ox}-\frac{C_{ox}^2}{A+C_t/(1+iy)}=C_{ox}-\frac{C_{ox}^2}{A}\,\frac{1+iy}{r+iy}.$$

Since $(1+iy)/(r+iy)=1-(r-1)/(r+iy)$, minus the imaginary part is

$$\frac{G_m}{\omega}=\frac{C_{ox}^2}{A}(r-1)\frac{y}{r^2+y^2},$$

which peaks at $y=r$. The uncorrected peak is at $\omega\tau_s=1+C_t/(C_{ox}+C_q)$, and it returns to 1 when the trap capacitance is small beside $C_{ox}+C_q$.

As an example, take a monolayer MoS₂ channel under 10 nm of HfO₂ at 300 K, with the Fermi energy 0.25 eV below the conduction band. The parameters are a mass of 0.5 electron masses, two valleys, two spins, an oxide permittivity of 16, $D=5\times10^{12}$ cm⁻² eV⁻¹, and a constant capture coefficient $c=10^{-5}$ cm²/s, so that $K=cn$. The band density of states is $4m/(2\pi\hbar^2)=4.18\times10^{14}$ cm⁻² eV⁻¹. With $kT=25.85$ meV,

$$n\simeq(4.18\times10^{14})(0.02585)\,e^{-0.25/0.02585}=6.8\times10^{8}\ \text{cm}^{-2}.$$

Hence $\tau=1/(cn)=147$ µs, and the continuum peak is at $1.980/(2\pi\tau)=2.15$ kHz.

The oxide capacitance is 1.417 µF/cm², $q^2D$ is 0.801 µF/cm², and $C_q$ is only 0.004 µF/cm². At the peak frequency the model device would show $G_m=2.432$ mS/cm² and $C_m=0.373$ µF/cm². With $\omega=1.35\times10^4$ s⁻¹, $G_m/\omega=0.180$ µF/cm², and the correction gives

$$\frac{G_p}{\omega}=\frac{(1.417)^2(0.180)}{(0.180)^2+(1.044)^2}=0.322\ \text{µF/cm}^2 .$$

Multiplying by 2.485 and dividing by $q^2$ returns $5.0\times10^{12}$ cm⁻² eV⁻¹. This round trip checks the algebra of the correction, not the physical model. Without the correction, $G_m/\omega$ peaks at $\omega\tau=3.49$. Applying 1.98 to that peak would give a capture time of $1.98/3.49=0.57$ of the true one. The value of $C_{ox}$ counts the oxide alone. A van der Waals gap of 0.3 nm with permittivity 1 to 2 in series would lower it to 0.96 to 1.14 µF/cm² and move the uncorrected peak to between 4.3 and 3.9.

For comparison, let the traps be a single level instead, with $N_t=2\times10^{11}$ cm⁻², 0.03 eV above the Fermi energy and with the same $\tau$. Then $f=0.239$, $\tau_s=35.0$ µs and $C_t=0.225$ µF/cm². The peak is at 4.55 kHz with height 0.113 µF/cm². There $\omega\tau_s=1$ but $\omega\tau=4.19$. The uncorrected peak is at $\omega\tau_s=1+0.225/1.421=1.16$.

The channel also has resistance. Let $R_s$ be its sheet resistance, $Y'$ the local admittance per area from gate to channel, and $v(s)$ the voltage between gate and channel at position $s$. Current conservation gives $v''=R_sY'v$, with $v=v_g$ at the contacts, $s=\pm L/2$. The solution is $v_g\cosh(ks)/\cosh(kL/2)$ with $k=\sqrt{R_sY'}$, and its average over the length gives

$$Y_m=Y'\,\frac{\tanh z}{z},\qquad z=\frac L2\sqrt{R_sY'} .$$

The correction is small when $|z|^2\ll3$, and $|z|^2$ grows as $L^2$. For a mobility of 20 cm²/Vs, $R_s=1/(qn\times\text{mobility})$ is 458 MΩ per square. If the measured admittance is corrected for the oxide capacitance but the channel resistance is ignored, the apparent continuum peak is at 1.97 for $L=1$ µm and at 1.91 for 3 µm.

These parameters are rough typical values for such devices, except that $c$ is a round assumption, and the absolute frequency scales with it. The high sheet resistance belongs to the nearly empty channel chosen here, but the distortion it causes does not. At the peak $\omega=1.98\,cn$, so $n$ cancels in $R_s\omega$, and while $C_q$ is small $|z|^2$ scales as $cL^2/\text{mobility}$. The small shifts above rely on the small $c$, which corresponds to a cross section of about $5\times10^{-20}$ cm² over a 0.65 nm layer. For $c=10^{-3}$ cm²/s and $L=1$ µm, $|z|^2$ rises from 0.0064 to 0.64 and the apparent peak falls to 1.37. The assumption of one capture time fails if the surface potential varies from place to place, because the local electron density then varies too. Randomly placed charged traps at the density assumed here can by themselves cause variations of tens of meV, so the sharp values of the example describe an idealised uniform device. For Gaussian variations of 25 meV rms, with $\tau$ defined at the mean potential, the model peak moves to 2.21 and its height falls to $0.329\,q^2D$. For 50 meV the values are 2.42 and $0.242\,q^2D$, so the factor 2.485 would then give a $D$ about 40% too low. These values average the surface admittance, with the same alternating surface potential everywhere. If the patches are so wide that each has its own oxide capacitance in series, correcting the total for $C_{ox}$ does not recover this average, and in the present example the peak moves below 1.98 instead.

Two other departures, each taken alone, act mainly on the position. If $D$ grows towards the band as $e^{E/0.10\,\text{eV}}$, the peak is at 2.70. If the traps are spread evenly over the first 0.1 nm of oxide, their capture times grow with depth as $e^{2\kappa s}$, where $s$ is now the depth. A tunnelling mass of 0.2 electron masses and a 2 eV barrier give $\kappa=3.24$ nm⁻¹, and the peak is at 1.44 in units of the interface capture time. In these two cases the height changes by about 1% or less. A surface-potential amplitude of 10 mV, no longer very small beside $kT/q$, moves the peak to 2.02.

For the uniform continuum, temperature acts through $\tau$. At 350 K, with $c$ and the 0.25 eV depth held fixed, the peak moves from 2.15 to 9.98 kHz, while $\omega\tau$ there remains 1.98. Direct tunnelling through the 10 nm oxide carries a factor of about $10^{-28}$ at zero oxide field and a larger one under bias. Leakage through defects is not covered by that estimate; a leakage conductance of 24 µS/cm² in parallel with the whole device would already add 1% to $G_m$. Charging 0.5 eV of these traps adds an oxide field of 0.28 MV/cm, well below the several MV/cm at which good films roughly break down, though the gate bias adds its own field. Band degeneracy, holes and the end of the trap distribution at the conduction-band edge have negligible effects at this Fermi energy, as the numerical output shows.

## Table of computed values

```
Continuum peak omega*tau = 1.98029; from kinetics 1.98029
Continuum peak height / (q^2 D) = 0.40237
D factor, 1/height = 2.4853
Lambert W0(-2 exp(-2)) = -0.40638
Half-height frequency ratio, single level = 13.93
Half-height frequency ratio, continuum = 28.66
Degenerate test: d ln K/d(mu/kT) = 0.560
Inputs: T = 300 K, Fermi depth = 0.25 eV, gap = 1.8 eV
Inputs: mass = 0.5 m0, valleys = 2, spin factor = 2
Inputs: oxide 10 nm, relative permittivity 16
Inputs: D = 5.0e+12 /(cm2 eV), capture = 1.0e-05 cm2/s
Inputs: mobility = 20 cm2/Vs, length = 1 um
kT = 25.852 meV
Band density of states = 4.177e+14 /(cm2 eV)
Electron density = 6.817e+08 /cm2
Capture time tau = 146.7 us
Continuum peak frequency = 2148 Hz
Oxide capacitance = 1.4167 uF/cm2
Quantum capacitance = 0.00422 uF/cm2
q^2 D = 0.8011 uF/cm2
Peak Gp/omega = 0.3223 uF/cm2
Measured Cm at peak = 0.3729 uF/cm2
Measured Gm at peak = 2.4323 mS/cm2
Recovered D = 5.0000e+12 /(cm2 eV)
Raw Gm/omega continuum peak: omega*tau = 3.488
Single level: N = 2.0e+11 /cm2, 0.03 eV above Fermi
Single level: f = 0.2386, Ct = 0.2252 uF/cm2
Single level: f*tau = 35.00 us
Single level: peak 4547 Hz, omega*tau = 4.191
Single level: peak Gp/omega = 0.1126 uF/cm2
Single level: raw peak omega*f*tau = 1.1585
Most lossy trap at peak: -0.170 meV from Fermi energy
Neglected effects: peak omega*tau, height/(q^2 D)
  fluctuation 25 meV rms: 2.213, 0.3293
  fluctuation 50 meV rms: 2.416, 0.2418
  D slope exp(E/0.10 eV): 2.699, 0.4008
  traps 0 to 0.1 nm deep: 1.445, 0.3983
  ac surface amplitude 10 mV: 2.017, 0.3971
  channel 1 um: 1.972, 0.4030
  channel 3 um: 1.907, 0.4078
Sheet resistance = 457.8 Mohm per square
Oxide: mass 0.2 m0, barrier 2.0 eV, kappa 3.240 /nm
log10 of gate tunnelling factor = -28.1
Leakage equal to 1% of Gm = 24.323 uS/cm2
Oxide field from 0.5 eV of charged traps = 0.283 MV/cm
Loss missed above band edge, fraction = 9.8e-09
Density error of Boltzmann statistics = 3.2e-05
Hole/electron ratio, equal band masses = 1.4e-22
Peak frequency at 350 K, same depth = 9977 Hz
```
